# Defocus that Nulls the Fundamental Harmonic in Three-Beam EUV Imaging: verification in Python

```python
"""
Result under test: three-beam coherent imaging of a grating loses its
fundamental intensity harmonic first at the defocus
    z1 = wavelength / (4 (1 - cos(theta))),   sin(theta) = wavelength / pitch.

Symbols: k = 2 pi / wavelength, q = 2 pi / pitch, a0 and a1 = amplitudes of
the zeroth and first orders, z = defocus, phi = k z (1 - cos(theta)),
I(x) = I0 + I1 cos(q x) + I2 cos(2 q x), with x = 0 at a space centre.
Lengths are in nm; intensities are relative to the open frame.

The independent road is the two-dimensional Rayleigh-Sommerfeld integral
over the focal field. Its path is rotated by 45 degrees into the complex
plane, where the integrand decays; no order-by-order phase is put in.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import hankel1

wavelength, pitch, NA, space = 13.5, 40.0, 0.55, 20.0
k, q = 2 * np.pi / wavelength, 2 * np.pi / pitch

# Quadrature nodes on the rotated path s = t exp(i pi / 4)
nodes, weights = np.polynomial.legendre.leggauss(800)
path_length = 400.0
turn = np.exp(1j * np.pi / 4)
s = 0.5 * path_length * (nodes + 1) * turn
ds = 0.5 * path_length * weights * turn
N = 16
x = np.arange(N) * pitch / N


def mask_orders(width):
    """Orders of a binary grating that pass the pupil, by quadrature."""
    orders = {}
    for m in range(-5, 6):
        if abs(m) * wavelength / pitch <= NA:
            integral = quad(lambda u: np.cos(m * q * u),
                            -width / 2, width / 2)[0]
            orders[m] = integral / pitch
    return orders


def focal_field(position, orders):
    return sum(a * np.exp(1j * m * q * position) for m, a in orders.items())


def field(z, orders, fresnel=False):
    """Field at the points x and defocus z > 0 from the diffraction integral."""
    if fresnel:
        kernel = np.sqrt(k / (2j * np.pi * z)) * np.exp(1j * k * s**2 / (2 * z))
    else:
        r = np.sqrt(z**2 + s**2)
        kernel = 0.5j * k * z / r * hankel1(1, k * r)
    both_sides = (focal_field(x[:, None] + s, orders)
                  + focal_field(x[:, None] - s, orders))
    return both_sides @ (kernel * ds)


def harmonics(intensity):
    c = np.fft.fft(intensity).real / N
    return c[0], 2 * c[1], 2 * c[2]


def fundamental(z, orders, fresnel=False):
    return harmonics(abs(field(z, orders, fresnel))**2)[1]


# Derived formulas
sin_t = wavelength / pitch
cos_t = np.sqrt(1 - sin_t**2)
z1 = wavelength / (4 * (1 - cos_t))
z_paraxial = pitch**2 / (2 * wavelength)

# Orders and amplitudes
orders = mask_orders(space)
assert sorted(orders) == [-1, 0, 1]
a0, a1 = orders[0], orders[1]
assert abs(a0 - space / pitch) < 1e-12
assert abs(a1 - np.sin(np.pi * space / pitch) / np.pi) < 1e-12

# Harmonics through focus
for z in (5.0, 20.0, 40.0, 80.0, 130.0):
    phi = k * z * (1 - cos_t)
    expected = (a0**2 + 2 * a1**2, 4 * a0 * a1 * np.cos(phi), 2 * a1**2)
    assert np.allclose(harmonics(abs(field(z, orders))**2), expected,
                       rtol=0, atol=1e-8)

# Position of the null, absence of an earlier one, and the next null
z1_integral = brentq(fundamental, 40, 80, args=(orders,), xtol=1e-10)
assert abs(z1_integral - z1) < 1e-6
assert abs(z1 - 57.5) < 0.05
assert all(fundamental(z, orders) > 0 for z in np.linspace(3, 57, 28))
z2_integral = brentq(fundamental, 140, 200, args=(orders,), xtol=1e-10)
assert abs(z2_integral - 3 * z1) < 1e-6

# Paraxial value from the Fresnel kernel, and its relation to z1
z_fresnel = brentq(fundamental, 40, 80, args=(orders, True), xtol=1e-10)
assert abs(z_fresnel - z_paraxial) < 1e-6
assert abs(z1_integral / z_fresnel - (1 + cos_t) / 2) < 1e-7

# Another duty ratio leaves the null in place
narrow = mask_orders(14.0)
z1_narrow = brentq(fundamental, 40, 80, args=(narrow,), xtol=1e-10)
assert abs(z1_narrow - z1) < 1e-6

# Image at the null has half the period; at twice z1 it is shifted by half
image_focus = abs(focal_field(x, orders))**2
image_null = abs(field(z1, orders))**2
image_twice = abs(field(2 * z1, orders))**2
assert np.allclose(image_null, np.roll(image_null, N // 2), atol=1e-8)
assert np.allclose(image_twice, np.roll(image_focus, N // 2), atol=1e-8)
contrast_null = np.ptp(image_null) / (image_null.max() + image_null.min())
assert abs(contrast_null - 2 * a1**2 / (a0**2 + 2 * a1**2)) < 1e-7

# Without the zeroth order there is no fundamental at any focus
blocked = {-1: a1, 1: a1}
assert all(abs(fundamental(z, blocked)) < 1e-8 for z in (5.0, 30.0, 90.0))

# Mask phase: z < 0 is reached by conjugating the symmetric focal field
psi = 0.2
shifted = {0: a0, 1: a1 * np.exp(1j * psi), -1: a1 * np.exp(1j * psi)}
mirrored = {m: np.conj(a) for m, a in shifted.items()}
null_plus = brentq(fundamental, 40, 80, args=(shifted,), xtol=1e-10)
null_minus = -brentq(fundamental, 40, 80, args=(mirrored,), xtol=1e-10)
rate = k * (1 - cos_t)
assert abs(null_plus - (psi + np.pi / 2) / rate) < 1e-6
assert abs(null_minus - (psi - np.pi / 2) / rate) < 1e-6


def fundamental_magnetic(z):
    """Magnetic field along the lines; electric field from its curl."""
    h = 0.01
    dz = (field(z + h, orders) - field(z - h, orders)) / (2 * h)
    wave_numbers = 2 * np.pi * np.fft.fftfreq(N, pitch / N)
    dx = np.fft.ifft(1j * wave_numbers * np.fft.fft(field(z, orders)))
    return harmonics((abs(dz)**2 + abs(dx)**2) / k**2)[1]


# The central difference has a relative error near (k h)^2 / 6 = 4e-6
polarization_ratio = fundamental_magnetic(20.0) / fundamental(20.0, orders)
assert abs(polarization_ratio - cos_t) < 2e-5
assert abs(fundamental_magnetic(z1)) < 2e-5

print(f"wavelength                          {wavelength:.1f} nm")
print(f"pitch                               {pitch:.1f} nm")
print(f"space width                         {space:.1f} nm")
print(f"numerical aperture                  {NA:.2f} (no unit)")
print(f"sine of first order                 {sin_t:.4f} (no unit)")
print(f"sine needed by second order         {2 * sin_t:.4f} (no unit)")
print(f"angle of first order                {np.degrees(np.arcsin(sin_t)):.3f} deg")
print(f"cos(theta)                          {cos_t:.6f} (no unit)")
print(f"1 - cos(theta)                      {1 - cos_t:.6f} (no unit)")
print(f"wavenumber k                        {k:.6f} rad/nm")
print(f"phase per defocus                   {rate:.6f} rad/nm")
print(f"amplitude a0                        {a0:.6f} (no unit)")
print(f"amplitude a1                        {a1:.6f} (no unit)")
print(f"first null, formula                 {z1:.4f} nm")
print(f"first null, diffraction integral    {z1_integral:.4f} nm")
print(f"next null, diffraction integral     {z2_integral:.4f} nm")
print(f"full reversal at 2 z1               {2 * z1:.4f} nm")
print(f"first null, 14 nm space             {z1_narrow:.4f} nm")
print(f"paraxial null, formula              {z_paraxial:.4f} nm")
print(f"paraxial null, Fresnel integral     {z_fresnel:.4f} nm")
print(f"paraxial excess                     {z_paraxial - z1:.4f} nm")
print(f"paraxial excess, relative           {100 * (z_paraxial / z1 - 1):.2f} %")
I0, I1, I2 = harmonics(image_focus)
print(f"mean intensity I0                   {I0:.4f} (open frame = 1)")
print(f"second harmonic I2                  {I2:.4f} (open frame = 1)")
print(f"fundamental I1 at z = 0 nm          {I1:.4f} (open frame = 1)")
for z in (20.0, 40.0, 80.0):
    print(f"fundamental I1 at z = {z:.0f} nm         "
          f"{fundamental(z, orders):.4f} (open frame = 1)")
for name, image in (("focus", image_focus), ("null", image_null)):
    for place, index in (("space centre", 0), ("edge", 4), ("line centre", 8)):
        print(f"intensity at {name}, {place:13s}    "
              f"{image[index]:.4f} (open frame = 1)")
print(f"contrast (max-min)/(max+min), null  {contrast_null:.4f} (no unit)")
print(f"polarization factor of I1           {polarization_ratio:.4f} (no unit)")
print(f"chosen mask phase psi               {psi:.2f} rad")
print(f"null at positive z with psi         {null_plus:.4f} nm")
print(f"null at negative z with psi         {null_minus:.4f} nm")
print(f"shift of both nulls                 {null_plus - z1_integral:.4f} nm")
print("checks complete")
```

Output:

```
wavelength                          13.5 nm
pitch                               40.0 nm
space width                         20.0 nm
numerical aperture                  0.55 (no unit)
sine of first order                 0.3375 (no unit)
sine needed by second order         0.6750 (no unit)
angle of first order                19.725 deg
cos(theta)                          0.941326 (no unit)
1 - cos(theta)                      0.058674 (no unit)
wavenumber k                        0.465421 rad/nm
phase per defocus                   0.027308 rad/nm
amplitude a0                        0.500000 (no unit)
amplitude a1                        0.318310 (no unit)
first null, formula                 57.5208 nm
first null, diffraction integral    57.5208 nm
next null, diffraction integral     172.5623 nm
full reversal at 2 z1               115.0415 nm
first null, 14 nm space             57.5208 nm
paraxial null, formula              59.2593 nm
paraxial null, Fresnel integral     59.2593 nm
paraxial excess                     1.7385 nm
paraxial excess, relative           3.02 %
mean intensity I0                   0.4526 (open frame = 1)
second harmonic I2                  0.2026 (open frame = 1)
fundamental I1 at z = 0 nm          0.6366 (open frame = 1)
fundamental I1 at z = 20 nm         0.5440 (open frame = 1)
fundamental I1 at z = 40 nm         0.2931 (open frame = 1)
fundamental I1 at z = 80 nm         -0.3667 (open frame = 1)
intensity at focus, space centre     1.2919 (open frame = 1)
intensity at focus, edge             0.2500 (open frame = 1)
intensity at focus, line centre      0.0187 (open frame = 1)
intensity at null, space centre     0.6553 (open frame = 1)
intensity at null, edge             0.2500 (open frame = 1)
intensity at null, line centre      0.6553 (open frame = 1)
contrast (max-min)/(max+min), null  0.4477 (no unit)
polarization factor of I1           0.9413 (no unit)
chosen mask phase psi               0.20 rad
null at positive z with psi         64.8445 nm
null at negative z with psi         -50.1970 nm
shift of both nulls                 7.3238 nm
checks complete
```
